# Phase spacing of Fowler-Nordheim current oscillations: test program

```python
"""Fowler-Nordheim oscillations: result under test.
An electron tunnels into the oxide conduction band and runs to an abrupt anode.
With Phi = integral of k dx from the oxide turning point to the anode, maxima of
T/T_FN at fixed energy are pi apart in Phi.  T_FN: same ramp without an anode.
For a metal cathode and a fast anode (r > 1), maxima of J/J_FN obey
    Phi(Fermi level) - arctan(sqrt(Ek/barrier)) = (n - 1/4) pi   (leading order).
Symbols: F force (field times charge), L thickness, Ek = F L - barrier,
r = anode velocity / oxide velocity at the anode, d = energy width of emission.
Atomic units inside; energies are measured from the cathode Fermi level.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import airy, ai_zeros

EV = 1 / const.value("Hartree energy in eV")
ANG = 1e-10 / const.value("Bohr radius")
MVCM = 1e8 / const.value("atomic unit of electric field")
J_ACM2 = (const.e * const.value("Hartree energy") / const.hbar
          / const.value("Bohr radius")**2 / 1e4)
KT300 = const.k * 300 / const.e * EV

# rough typical values for an MgO film between metals
BARRIER, MASS, FERMI, THICK = 3.5 * EV, 0.4, 10.0 * EV, 60.0 * ANG
EPS_INF, EPS_0, PHONON, GAP = 3.0, 9.8, 0.09 * EV, 7.8 * EV
LAYER, BREAKDOWN = 2.1 * ANG, 10.0 * MVCM


def phase(F, L):
    return 2 / 3 * np.sqrt(2 * MASS) * (F * L - BARRIER)**1.5 / F


def field_at(target, L):
    low = BARRIER / L * (1 + 1e-9)
    return brentq(lambda F: phase(F, L) - target, low, 20 * BARRIER / L,
                  xtol=1e-15, rtol=1e-13)


def airy_transmission(F, L, energy, anode_depth):
    """Smooth factor T_FN and interference factor M for an opaque barrier."""
    scale = (2 * MASS * F)**(1 / 3)
    z_cathode = scale * (BARRIER - energy) / F
    z_anode = z_cathode - scale * L
    p = np.sqrt(2 * (FERMI + energy)) * MASS / scale
    q = np.sqrt(2 * (anode_depth + F * L + energy)) * MASS / scale
    ai, aip, _, _ = airy(z_anode)
    _, _, bi, bip = airy(z_cathode)
    smooth = 4 * p / (np.pi * (p**2 * bi**2 + bip**2))
    return smooth, q / (np.pi * (aip**2 + q**2 * ai**2))


def ode_transmission(F, L, anode_depth, with_anode, eps=None):
    """Transmission at the Fermi level by integrating the wave equation."""
    turn = BARRIER / F
    if with_anode:
        start = L
        k_out = np.sqrt(2 * (anode_depth + F * L))
        slope, flux = 1j * MASS * k_out, k_out
    else:
        start = turn + 18 / (2 * MASS * F)**(1 / 3)
        k_out = np.sqrt(2 * MASS * F * (start - turn))
        slope = 1j * k_out - MASS * F / (2 * k_out**2)
        flux = k_out / MASS

    def potential(x):
        v = BARRIER - F * x
        if eps is not None:
            v -= 1 / (4 * eps * max(x, 1e-9))
            if with_anode:
                v -= 1 / (4 * eps * max(L - x, 1e-9))
            if x < L / 2:
                v = max(v, -FERMI)
            elif with_anode:
                v = max(v, -(anode_depth + F * L))
        return v

    sol = solve_ivp(lambda x, y: [y[1], 2 * MASS * potential(x) * y[0]],
                    (start, 0.0), np.array([1.0 + 0j, slope]), method="DOP853",
                    rtol=1e-9 if eps is None else 1e-7, atol=1e-11)
    assert sol.success
    psi, dpsi = sol.y[:, -1]
    k_in = np.sqrt(2 * FERMI)
    incident = (psi + dpsi / (1j * MASS * k_in)) / 2
    return flux / (k_in * abs(incident)**2)


def ode_ratio(ph, anode_depth, eps=None):
    F = field_at(ph, THICK)
    return (ode_transmission(F, THICK, anode_depth, True, eps)
            / ode_transmission(F, THICK, anode_depth, False, eps))


def peak(function, centre, half=1.2):
    return minimize_scalar(lambda ph: -function(ph), method="bounded",
                           bounds=(centre - half, centre + half),
                           options={"xatol": 1e-5}).x


def width(F):
    return F / (2 * np.sqrt(2 * MASS * BARRIER))


def currents(F, L, anode_depth, kT=0.0):
    """Current density with interference, and its smooth counterpart."""
    top = 1.0 * EV if kT else 0.0
    energy = np.linspace(-25 * width(F), top, 4001)
    supply = kT * np.logaddexp(0, -energy / kT) if kT else -energy
    smooth, factor = airy_transmission(F, L, energy, anode_depth)
    pre = MASS / (2 * np.pi**2)
    return (pre * trapezoid(supply * smooth * factor, energy),
            pre * trapezoid(supply * smooth, energy))


def current_ratio(ph, L, anode_depth, kT=0.0):
    total, smooth = currents(field_at(ph, L), L, anode_depth, kT)
    return total / smooth


def velocity_ratio(F, L, anode_depth):
    return np.sqrt(MASS * (anode_depth + F * L) / (F * L - BARRIER))


def chi(F, L):
    return np.sqrt((F * L - BARRIER) / BARRIER)


def harmonic_ratio(ph, L, anode_depth):
    F = field_at(ph, L)
    r = velocity_ratio(F, L, anode_depth)
    j = np.arange(1, 61)
    terms = (((r - 1) / (r + 1))**j * np.exp(2j * j * (ph + np.pi / 4))
             / (1 + 1j * j * chi(F, L))**2)
    return 1 + 2 * terms.sum().real


def emission_rate(E):
    """Golden-rule emission rate of polar optical phonons at zero temperature."""
    if E <= PHONON:
        return 0.0
    k, k_new = np.sqrt(2 * MASS * E), np.sqrt(2 * MASS * (E - PHONON))
    return (PHONON * (1 / EPS_INF - 1 / EPS_0) * MASS / k
            * np.log((k + k_new) / (k - k_new)))


def phonon_rate(E):
    k, k_new = np.sqrt(2 * MASS * E), np.sqrt(2 * MASS * (E + PHONON))
    absorb = (PHONON * (1 / EPS_INF - 1 / EPS_0) * MASS / k
              * np.log((k_new + k) / (k_new - k)))
    number = 1 / np.expm1(PHONON / KT300)
    return (number + 1) * emission_rate(E) + number * absorb


def show(label, values, unit, fmt="{:.3f}"):
    print(label + ": " + ", ".join(fmt.format(v) for v in np.atleast_1d(values))
          + " " + unit)


orders = np.array([1, 2, 3])
ideal = (orders - 0.25) * np.pi

# phase and transmission against direct integration
for ph in (2.0, 4.2, 8.0):
    F = field_at(ph, THICK)
    direct = quad(lambda x: np.sqrt(max(0, 2 * MASS * (F * x - BARRIER))),
                  BARRIER / F, THICK)[0]
    assert abs(direct / ph - 1) < 1e-6
    smooth, factor = airy_transmission(F, THICK, 0.0, FERMI)
    assert abs(ode_transmission(F, THICK, FERMI, True) / (smooth * factor) - 1) < 2e-4
    assert abs(ode_transmission(F, THICK, FERMI, False) / smooth - 1) < 2e-4

# maxima at fixed energy, fast anode
mono = np.array([peak(lambda ph: ode_ratio(ph, FERMI), c) for c in ideal])
airy_phase = 2 / 3 * np.abs(ai_zeros(3)[0])**1.5
assert np.all(abs(mono - airy_phase) < 0.006)
assert np.all(abs(np.diff(mono) - np.pi) < 0.025)
mono_F = np.array([field_at(ph, THICK) for ph in mono])
mono_r = velocity_ratio(mono_F, THICK, FERMI)
mono_M = np.array([ode_ratio(ph, FERMI) for ph in mono])
assert np.all(abs(mono_M / mono_r - 1) < 0.03)

# slow anode: the other family of maxima
slow_depth = -3.4 * EV
slow = np.array([peak(lambda ph: ode_ratio(ph, slow_depth), (n + 0.25) * np.pi)
                 for n in (1, 2)])
slow_r = np.array([velocity_ratio(field_at(ph, THICK), THICK, slow_depth)
                   for ph in slow])
assert np.all(slow_r < 1)
assert np.all(abs(slow - np.array([1.25, 2.25]) * np.pi) < 0.1)

# current: harmonic formula, arctangent law, raw growth
scan = np.linspace(2.0, 10.0, 81)
dev_thin = max(abs(current_ratio(p, THICK, FERMI) - harmonic_ratio(p, THICK, FERMI))
               for p in scan)
assert dev_thin < 0.15      # expansion parameter d/Ek is near 0.1 at the low end
raw = [currents(field_at(p, THICK), THICK, FERMI)[0] for p in scan]
assert np.all(np.diff(np.log(raw)) > 0)

cur = np.array([peak(lambda ph: current_ratio(ph, THICK, FERMI), c + 0.5)
                for c in ideal])
cur_F = np.array([field_at(ph, THICK) for ph in cur])
cur_shift = np.arctan(chi(cur_F, THICK))
assert np.all(abs(cur - cur_shift - ideal) < 0.2)   # higher harmonics, drift of r
cur_J = np.array([currents(F, THICK, FERMI) for F in cur_F])
estimate = np.array([MASS / (2 * np.pi**2) * width(F)**2
                     * airy_transmission(F, THICK, 0.0, FERMI)[0] for F in cur_F])
assert np.all(abs(cur_J[:, 1] / estimate - 1) < 0.08)

# ten times thicker film, anode band bottom at its Fermi level: sharper limit
long_L = 10 * THICK
long_guess = 8.75 * np.pi + 0.48
long_peak = peak(lambda ph: current_ratio(ph, long_L, 0.0), long_guess)
long_shift = np.arctan(chi(field_at(long_peak, long_L), long_L))
long_error = long_peak - long_shift - 8.75 * np.pi
assert abs(long_error) < 0.06
dev_long = max(abs(current_ratio(p, long_L, 0.0) - harmonic_ratio(p, long_L, 0.0))
               for p in np.linspace(long_guess - 2, long_guess + 2, 41))
assert dev_long < 0.03

# phonon emission rate against a momentum integral with a narrow Gaussian
E_test, sigma = 1.0 * EV, 0.01 * EV
k_test = np.sqrt(2 * MASS * E_test)
log_q = np.linspace(np.log(0.01 * k_test), np.log(3 * k_test), 800)
cosine = np.linspace(-1, 1, 2001)
q_grid = np.exp(log_q)[:, None]
mismatch = q_grid**2 / (2 * MASS) - k_test * q_grid * cosine / MASS + PHONON
delta = np.exp(-mismatch**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))
direct_rate = (PHONON * (1 / EPS_INF - 1 / EPS_0)
               * trapezoid(trapezoid(delta, cosine, axis=1) * np.exp(log_q), log_q))
assert abs(direct_rate / emission_rate(E_test) - 1) < 0.03

# sizes of neglected effects
warm = np.array([peak(lambda ph: current_ratio(ph, THICK, FERMI, KT300), c + 0.4)
                 for c in ideal])
coherence = []
kane_shift = []
for F in cur_F:
    Ek = F * THICK - BARRIER
    loss = quad(lambda E: phonon_rate(E) / (F * np.sqrt(2 * E / MASS)),
                0, Ek, points=[PHONON], limit=200)[0]
    coherence.append(np.exp(-loss))
    kane = quad(lambda E: np.sqrt(2 * MASS * E * (1 + E / GAP)) / F, 0, Ek)[0]
    kane_shift.append(kane - phase(F, THICK))
layer_shift = [phase(F * THICK / (THICK + LAYER), THICK + LAYER) - phase(F, THICK)
               for F in cur_F]
transverse = (1 - MASS) * width(cur_F) / (2 * (FERMI + cur_F * THICK))


def extrema(phases, values):
    """Maxima by parabola, and the first maximum divided by the next minimum."""
    tops, first_top, contrast = [], None, np.nan
    for i in range(1, len(values) - 1):
        a, b, c = values[i - 1:i + 2]
        if b > a and b > c:
            tops.append(phases[i] + 0.5 * (a - c) / (a - 2 * b + c)
                        * (phases[1] - phases[0]))
            first_top = b if first_top is None else first_top
        if b < a and b < c and first_top is not None and np.isnan(contrast):
            contrast = first_top / b
    return np.array(tops), contrast


wide = np.linspace(1.0, 11.0, 51)
plain_values = np.array([airy_transmission(field_at(p, THICK), THICK, 0.0, FERMI)[1]
                         for p in wide])
image_values = np.array([ode_ratio(p, FERMI, EPS_INF) for p in wide])
_, plain_contrast = extrema(wide, plain_values)
image_tops, image_contrast = extrema(wide, image_values)

print("INPUTS (rough values, MgO between metals)")
show("barrier, metal Fermi energy", [BARRIER / EV, FERMI / EV], "eV", "{:.1f}")
show("oxide mass", MASS, "electron masses", "{:.1f}")
show("thickness", THICK / ANG, "angstrom", "{:.1f}")
show("pi", np.pi, "rad", "{:.4f}")
print("FIXED ENERGY (Fermi level), maxima 1, 2, 3")
show("ideal phase (n-1/4)pi", ideal, "rad", "{:.4f}")
show("phase at Airy zeros", airy_phase, "rad", "{:.4f}")
show("phase from wave equation", mono, "rad", "{:.4f}")
show("phase spacing", np.diff(mono), "rad", "{:.4f}")
show("field", mono_F / MVCM, "MV/cm")
show("oxide voltage", mono_F * THICK / EV, "V")
show("kinetic energy Ek at anode", (mono_F * THICK - BARRIER) / EV, "eV")
path = THICK - BARRIER / mono_F
show("path from turning point", path / ANG, "angstrom", "{:.2f}")
show("same path", path / ANG / 10, "nm")
show("velocity ratio r", mono_r, "(no unit)")
show("T/T_FN at maximum", mono_M, "(no unit)")
show("slow-anode maxima, phase", slow, "rad")
show("slow-anode velocity ratio", slow_r, "(no unit)")
print("CURRENT at 0 K, maxima 1, 2, 3 of J/J_FN")
show("Fermi-level phase", cur, "rad")
show("Fermi-level phase spacing", np.diff(cur), "rad")
show("arctan shift", cur_shift, "rad")
show("corrected phase", cur - cur_shift, "rad")
show("corrected phase spacing", np.diff(cur - cur_shift), "rad")
show("field", cur_F / MVCM, "MV/cm")
show("oxide voltage", cur_F * THICK / EV, "V")
show("emission width d", width(cur_F) / EV, "eV", "{:.4f}")
show("J", cur_J[:, 0] * J_ACM2, "A/cm2", "{:.2e}")
show("J/J_FN", cur_J[:, 0] / cur_J[:, 1], "(no unit)")
show("J_FN / simple estimate", cur_J[:, 1] / estimate, "(no unit)")
show("largest error of harmonic formula", dev_thin, "(in J/J_FN)")
show("thick film: thickness", long_L / ANG, "angstrom", "{:.0f}")
show("thick film: peak minus arctan law", long_error, "rad")
show("thick film: harmonic formula error", dev_long, "(in J/J_FN)", "{:.4f}")
print("NEGLECTED EFFECTS, at current maxima 1, 2, 3 unless stated")
show("Fermi-level phase of maxima at 300 K", warm, "rad")
show("image force, nearest images only: fixed-energy maxima", image_tops, "rad (phase without image)")
show("image force: their spacing", np.diff(image_tops), "rad")
show("first max/min without, with image", [plain_contrast, image_contrast], "(no unit)")
show("phonon energy", PHONON / EV, "eV", "{:.2f}")
show("dielectric constants, fast and static", [EPS_INF, EPS_0], "(no unit)", "{:.1f}")
show("round-trip amplitude kept, 300 K", coherence, "(no unit)")
show("band gap for nonparabolicity", GAP / EV, "eV", "{:.1f}")
show("nonparabolic phase change", kane_shift, "rad")
show("thickness step", LAYER / ANG, "angstrom", "{:.1f}")
show("its phase change at fixed voltage", layer_shift, "rad")
show("anode velocity change, transverse", 100 * transverse, "percent")
show("assumed breakdown field", BREAKDOWN / MVCM, "MV/cm", "{:.0f}")
show("field / breakdown field", cur_F / BREAKDOWN, "(no unit)", "{:.2f}")
print("PASS")
```

Printed output:

```
INPUTS (rough values, MgO between metals)
barrier, metal Fermi energy: 3.5, 10.0 eV
oxide mass: 0.4 electron masses
thickness: 60.0 angstrom
pi: 3.1416 rad
FIXED ENERGY (Fermi level), maxima 1, 2, 3
ideal phase (n-1/4)pi: 2.3562, 5.4978, 8.6394 rad
phase at Airy zeros: 2.3834, 5.5102, 8.6474 rad
phase from wave equation: 2.3824, 5.5086, 8.6452 rad
phase spacing: 3.1262, 3.1366 rad
field: 7.272, 8.660, 10.048 MV/cm
oxide voltage: 4.363, 5.196, 6.029 V
kinetic energy Ek at anode: 0.863, 1.696, 2.529 eV
path from turning point: 11.87, 19.58, 25.17 angstrom
same path: 1.187, 1.958, 2.517 nm
velocity ratio r: 2.580, 1.893, 1.592 (no unit)
T/T_FN at maximum: 2.553, 1.889, 1.591 (no unit)
slow-anode maxima, phase: 3.873, 7.039 rad
slow-anode velocity ratio: 0.657, 0.647 (no unit)
CURRENT at 0 K, maxima 1, 2, 3 of J/J_FN
Fermi-level phase: 2.772, 6.047, 9.293 rad
Fermi-level phase spacing: 3.275, 3.246 rad
arctan shift: 0.485, 0.627, 0.721 rad
corrected phase: 2.287, 5.420, 8.572 rad
corrected phase spacing: 3.133, 3.152 rad
field: 7.451, 8.895, 10.342 MV/cm
oxide voltage: 4.470, 5.337, 6.205 V
emission width d: 0.0615, 0.0734, 0.0853 eV
J: 2.99e-09, 1.54e-06, 1.54e-04 A/cm2
J/J_FN: 1.935, 1.475, 1.284 (no unit)
J_FN / simple estimate: 0.976, 0.972, 0.968 (no unit)
largest error of harmonic formula: 0.108 (in J/J_FN)
thick film: thickness: 600 angstrom
thick film: peak minus arctan law: -0.026 rad
thick film: harmonic formula error: 0.0074 (in J/J_FN)
NEGLECTED EFFECTS, at current maxima 1, 2, 3 unless stated
Fermi-level phase of maxima at 300 K: 2.646, 5.927, 9.185 rad
image force, nearest images only: fixed-energy maxima: 1.785, 5.104, 8.390 rad (phase without image)
image force: their spacing: 3.319, 3.287 rad
first max/min without, with image: 5.418, 5.236 (no unit)
phonon energy: 0.09 eV
dielectric constants, fast and static: 3.0, 9.8 (no unit)
round-trip amplitude kept, 300 K: 0.531, 0.462, 0.446 (no unit)
band gap for nonparabolicity: 7.8 eV
nonparabolic phase change: 0.101, 0.411, 0.914 rad
thickness step: 2.1 angstrom
its phase change at fixed voltage: 0.097, 0.212, 0.325 rad
anode velocity change, transverse: 0.127, 0.144, 0.158 percent
assumed breakdown field: 10 MV/cm
field / breakdown field: 0.75, 0.89, 1.03 (no unit)
PASS
```
